# A failing check and its repair

Subject: Coulomb against cyclotron energy in GaAs at ten tesla.

```python
"""
Result under test: for electrons in a plane in a perpendicular field B,
    kappa = (Coulomb energy at one magnetic length) / (cyclotron energy)
          = l / a_star, about 0.8 in GaAs at 10 T, falling as B**(-1/2).
l = sqrt(hbar/(e B)): magnetic length; a_star: effective Bohr radius.
mass: band mass / free-electron mass; eps: static relative permittivity.
Energies are in meV, lengths in nm, fields in tesla.
Two-electron tests use relative angular momentum M = 1 (equal spins).
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import poch, factorial

E, HBAR, ME = const.e, const.hbar, const.m_e
COULOMB = E / (4 * np.pi * const.epsilon_0) * 1e12      # meV nm


def hbar2_over_mass(mass):
    return HBAR**2 / (mass * ME) / E * 1e21             # meV nm^2


def magnetic_length(field):
    return np.sqrt(HBAR / (E * field)) * 1e9


def cyclotron_energy(mass, field):
    return HBAR * field / (mass * ME) * 1e3


def coulomb_energy(eps, field):
    return COULOMB / (eps * magnetic_length(field))


def bohr_radius(mass, eps):
    return eps * hbar2_over_mass(mass) / COULOMB


def kappa(mass, eps, field):
    return coulomb_energy(eps, field) / cyclotron_energy(mass, field)


# One fixed radial grid in nm, used for all fields and materials.
STEP = 200.0 / 6000
R = STEP * np.arange(1, 6000)


def solve_pair(mass, eps, field, strength=1.0):
    """Finite-difference relative motion of two electrons, M = 1.
    Returns bare gap, mean repulsion in the bare ground state,
    interaction shift of the ground energy, admixed probability."""
    t = hbar2_over_mass(mass)
    flux = E * field / HBAR * 1e-18                     # nm^-2
    bare = t * (2 / STEP**2 - 0.25 / R**2 + (1 / R - flux * R / 4)**2)
    off = np.full(R.size - 1, -t / STEP**2)
    repulsion = strength * COULOMB / (eps * R)
    e0, v0 = eigh_tridiagonal(bare, off, select='i', select_range=(0, 1))
    e1, v1 = eigh_tridiagonal(bare + repulsion, off,
                              select='i', select_range=(0, 0))
    mean = np.sum(v0[:, 0]**2 * repulsion)
    admixed = 1 - np.dot(v0[:, 0], v1[:, 0])**2
    return e0[1] - e0[0], mean, e1[0] - e0[0], admixed


# Worked-example inputs
mass, eps, field = 0.067, 12.9, 10.0
mass_inp, eps_inp = 0.08, 12.5
width, filling = 20.0, 1 / 3
gap_band, g_factor, phonon = 1520.0, 0.44, 36.0
temperature, mobility, lifetime_ratio = 0.1, 1e6, 10.0

length = magnetic_length(field)
e_cyc = cyclotron_energy(mass, field)
e_coul = coulomb_energy(eps, field)
a_star = bohr_radius(mass, eps)
ratio = kappa(mass, eps, field)
assert abs(ratio - 0.8) < 0.02
assert abs(ratio - length / a_star) < 1e-10

# Landau gauge: spacing, centre and width by finite differences
k = 0.1
x = np.linspace(-90, 90, 4001)
dx = x[1] - x[0]
half_t = hbar2_over_mass(mass) / 2
diag = half_t * (2 / dx**2 + (k + E * field / HBAR * 1e-18 * x)**2)
levels, states = eigh_tridiagonal(diag, np.full(x.size - 1, -half_t / dx**2),
                                  select='i', select_range=(0, 2))
prob = states[:, 0]**2
centre = np.sum(prob * x)
variance = np.sum(prob * (x - centre)**2)
assert np.allclose(np.diff(levels), e_cyc, rtol=1e-3)
assert abs(centre + k * length**2) < 1e-3
assert abs(variance / (length**2 / 2) - 1) < 1e-3

# Projected pair energy and field law from the radial solution
coefficient = np.sqrt(np.pi) / 4
test_fields = np.array([2.5, 10.0, 40.0])
numeric_ratio = []
for b in test_fields:
    gap, mean, _, _ = solve_pair(mass, eps, b)
    assert abs(gap / cyclotron_energy(mass, b) - 1) < 1e-3
    assert abs(mean / (coefficient * coulomb_energy(eps, b)) - 1) < 1e-3
    numeric_ratio.append(mean / gap)
slope = np.polyfit(np.log(test_fields), np.log(numeric_ratio), 1)[0]
assert abs(slope + 0.5) < 1e-3

# Second-order mixing, first at weak repulsion and then at full strength
n = np.arange(1, 101)
coupling2 = (coefficient * poch(0.5, n))**2 / (factorial(n) * poch(2, n))
shift_coef = np.sum(coupling2 / n)
admix_coef = np.sum(coupling2 / n**2)
weak = 0.05
gap, mean, shift, admixed = solve_pair(mass, eps, field, weak)
weak_kappa = weak * ratio
assert abs((mean - shift) / (gap * shift_coef * weak_kappa**2) - 1) < 0.03
assert abs(admixed / (admix_coef * weak_kappa**2) - 1) < 0.03
gap, pair_mean, pair_shift, pair_admixed = solve_pair(mass, eps, field)
mix_full = pair_shift - pair_mean
mix_second = -shift_coef * ratio**2 * e_cyc
assert mix_full < 0
assert abs(mix_full / mix_second - 1) < 0.3             # higher orders remain
assert pair_admixed < 0.05

# Equal kappa in another material must give equal scaled results
a_inp = bohr_radius(mass_inp, eps_inp)
field_inp = field * (a_star / a_inp)**2
gap_i, _, shift_i, admixed_i = solve_pair(mass_inp, eps_inp, field_inp)
assert abs((shift_i / gap_i) / (pair_shift / gap) - 1) < 1e-3
assert abs(admixed_i / pair_admixed - 1) < 5e-3


# Finite thickness: average over a hard-wall well's ground state
def thick_pair_energy(well):
    node, weight = np.polynomial.legendre.leggauss(50)
    z = well * node / 2
    wz = weight * np.cos(np.pi * z / well)**2
    wz /= wz.sum()
    node, weight = np.polynomial.legendre.leggauss(200)
    r = 7 * length * (node + 1)
    wr = weight * r**3 * np.exp(-r**2 / (4 * length**2))
    wr /= wr.sum()
    d2 = (z[:, None] - z[None, :])**2
    inverse = sum(w / np.sqrt(q**2 + d2) for q, w in zip(r, wr))
    return COULOMB / eps * (wz @ inverse @ wz)


assert abs(thick_pair_energy(0.01) / pair_mean - 1) < 2e-3
thick = thick_pair_energy(width)
thick_loss = 1 - thick / pair_mean
assert 0 < thick_loss < 0.3

# Nonparabolic band, including the well's confinement energy
confinement = half_t * (np.pi / width)**2
alpha = (1 - mass)**2 / gap_band                        # 1/meV
parabolic = confinement + np.array([0.5, 1.5]) * e_cyc
bent = (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)
gap_loss = 1 - (bent[1] - bent[0]) / e_cyc
first_order_loss = 2 * alpha * (e_cyc + confinement)
assert abs(gap_loss / first_order_loss - 1) < 0.1
subband = 3 * confinement
assert subband > e_cyc

# Other energies, and the example's density and mean spacing
zeeman = g_factor * const.value('Bohr magneton in eV/T') * field * 1e3
thermal = const.k * temperature / E * 1e3
tau = mobility * 1e-4 * mass * ME / E
disorder = HBAR / (tau / lifetime_ratio) / E * 1e3
density = filling / (2 * np.pi * length**2) * 1e14      # cm^-2
spacing = 1 / np.sqrt(np.pi * density * 1e-14)
e_spacing = COULOMB / (eps * spacing)
field_one = HBAR / (E * (a_star * 1e-9)**2)
field_tenth = field_one / 0.1**2
assert abs(kappa(mass, eps, field_one) - 1) < 1e-9
assert abs(kappa(mass, eps, field_tenth) - 0.1) < 1e-9

print(f"GaAs band mass (rough): {mass:.3f} m_e")
print(f"GaAs relative permittivity (rough): {eps:.1f}")
print(f"Field: {field:.1f} T")
print(f"Magnetic length: {length:.3f} nm")
print(f"Effective Bohr radius: {a_star:.2f} nm")
print(f"Coulomb energy at one magnetic length: {e_coul:.2f} meV")
print(f"Cyclotron energy: {e_cyc:.2f} meV")
print(f"Ratio kappa: {ratio:.3f}")
for b in (2.5, 5.0, 10.0, 20.0, 40.0):
    print(f"kappa at {b:.1f} T: {kappa(mass, eps, b):.3f}")
print(f"Log-log slope from radial solutions: {slope:.4f}")
print(f"Field for kappa = 1: {field_one:.2f} T")
print(f"Field for kappa = 0.1 (formal): {field_tenth:.0f} T")
print(f"Cyclotron energy there (formal): "
      f"{cyclotron_energy(mass, field_tenth):.0f} meV")
print(f"GaAs band gap (rough): {gap_band:.0f} meV")
print(f"Filling factor: {filling:.4f}")
print(f"Electron density: {density:.3e} cm^-2")
print(f"Mean spacing 1/sqrt(pi n): {spacing:.2f} nm")
print(f"Coulomb energy at mean spacing: {e_spacing:.2f} meV")
print(f"That energy / cyclotron energy: {e_spacing / e_cyc:.3f}")
print(f"Pair coefficient sqrt(pi)/4: {coefficient:.4f}")
print(f"Projected pair energy, M=1: {pair_mean:.3f} meV")
print(f"Second-order shift coefficient: {shift_coef:.5f}")
print(f"Second-order admixture coefficient: {admix_coef:.5f}")
print(f"Mixing shift, second order: {mix_second:.3f} meV")
print(f"Mixing shift, full radial solution: {mix_full:.3f} meV")
print(f"Full shift / projected energy: {100*mix_full/pair_mean:.2f} %")
print(f"Admixture, second order: {100*admix_coef*ratio**2:.2f} %")
print(f"Admixture, full radial solution: {100*pair_admixed:.2f} %")
print(f"InP band mass (rough): {mass_inp:.3f} m_e")
print(f"InP relative permittivity (rough): {eps_inp:.1f}")
print(f"InP kappa at 10 T: {kappa(mass_inp, eps_inp, field):.3f}")
print(f"InP field for same kappa as GaAs: {field_inp:.2f} T")
print(f"Well width: {width:.1f} nm")
print(f"Pair energy with thickness: {thick:.3f} meV")
print(f"Thickness lowers pair energy by: {100*thick_loss:.2f} %")
print(f"Well confinement energy: {confinement:.2f} meV")
print(f"Spacing to second subband: {subband:.2f} meV")
print(f"Nonparabolicity alpha: {alpha*1e3:.3f} 1/eV")
print(f"Nonparabolicity lowers level gap by: {100*gap_loss:.2f} %")
print(f"First-order estimate of that: {100*first_order_loss:.2f} %")
print(f"g factor magnitude (rough): {g_factor:.2f}")
print(f"Zeeman energy: {zeeman:.3f} meV")
print(f"Temperature: {temperature:.2f} K")
print(f"Thermal energy: {thermal:.4f} meV")
print(f"Mobility (rough): {mobility:.1e} cm^2/Vs")
print(f"Transport/quantum lifetime (rough): {lifetime_ratio:.0f}")
print(f"Zero-field disorder energy hbar/tau_q: {disorder:.3f} meV")
print(f"Optical phonon energy (rough): {phonon:.1f} meV")
print(f"Field where cyclotron energy meets it: "
      f"{field * phonon / e_cyc:.1f} T")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 116, in <module>
    assert abs((mean - shift) / (gap * shift_coef * weak_kappa**2) - 1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program, not in the physics: the sum over Landau levels ran to n = 100 with factorials and rising factorials evaluated separately, and their products exceed the largest double-precision number. Infinity divided by infinity then made the second-order coefficient undefined (NaN), so the comparison with the radial solution failed. The same squared couplings are now built by multiplying successive term ratios, (n−1/2)²/(n(n+1)), which stay below one. No tested quantity, number of terms or tolerance is changed.

The change:

```diff
@@ -12,5 +12,4 @@
 from scipy import constants as const
 from scipy.linalg import eigh_tridiagonal
-from scipy.special import poch, factorial
 
 E, HBAR, ME = const.e, const.hbar, const.m_e
@@ -106,7 +105,9 @@
 assert abs(slope + 0.5) < 1e-3
 
-# Second-order mixing, first at weak repulsion and then at full strength
+# Second-order mixing, first at weak repulsion and then at full strength.
+# Squared couplings are built from ratios of successive terms, since
+# separate factorials would overflow.
 n = np.arange(1, 101)
-coupling2 = (coefficient * poch(0.5, n))**2 / (factorial(n) * poch(2, n))
+coupling2 = coefficient**2 * np.cumprod((n - 0.5)**2 / (n * (n + 1.0)))
 shift_coef = np.sum(coupling2 / n)
 admix_coef = np.sum(coupling2 / n**2)
```

Output now:

```
GaAs band mass (rough): 0.067 m_e
GaAs relative permittivity (rough): 12.9
Field: 10.0 T
Magnetic length: 8.113 nm
Effective Bohr radius: 10.19 nm
Coulomb energy at one magnetic length: 13.76 meV
Cyclotron energy: 17.28 meV
Ratio kappa: 0.796
kappa at 2.5 T: 1.593
kappa at 5.0 T: 1.126
kappa at 10.0 T: 0.796
kappa at 20.0 T: 0.563
kappa at 40.0 T: 0.398
Log-log slope from radial solutions: -0.5000
Field for kappa = 1: 6.34 T
Field for kappa = 0.1 (formal): 634 T
Cyclotron energy there (formal): 1096 meV
GaAs band gap (rough): 1520 meV
Filling factor: 0.3333
Electron density: 8.060e+10 cm^-2
Mean spacing 1/sqrt(pi n): 19.87 nm
Coulomb energy at mean spacing: 5.62 meV
That energy / cyclotron energy: 0.325
Pair coefficient sqrt(pi)/4: 0.4431
Projected pair energy, M=1: 6.097 meV
Second-order shift coefficient: 0.03276
Second-order admixture coefficient: 0.02775
Mixing shift, second order: -0.359 meV
Mixing shift, full radial solution: -0.327 meV
Full shift / projected energy: -5.36 %
Admixture, second order: 1.76 %
Admixture, full radial solution: 1.56 %
InP band mass (rough): 0.080 m_e
InP relative permittivity (rough): 12.5
InP kappa at 10 T: 0.981
InP field for same kappa as GaAs: 15.18 T
Well width: 20.0 nm
Pair energy with thickness: 5.770 meV
Thickness lowers pair energy by: 5.36 %
Well confinement energy: 14.03 meV
Spacing to second subband: 42.09 meV
Nonparabolicity alpha: 0.573 1/eV
Nonparabolicity lowers level gap by: 3.40 %
First-order estimate of that: 3.59 %
g factor magnitude (rough): 0.44
Zeeman energy: 0.255 meV
Temperature: 0.10 K
Thermal energy: 0.0086 meV
Mobility (rough): 1.0e+06 cm^2/Vs
Transport/quantum lifetime (rough): 10
Zero-field disorder energy hbar/tau_q: 0.173 meV
Optical phonon energy (rough): 36.0 meV
Field where cyclotron energy meets it: 20.8 T
PASS
```
